# Subtracting the Coulomb Singularity in the Momentum-Space Wannier Equation

## Scaling and the form of the answer

An electron and a hole with reduced mass \(\mu\), attracting each other through a medium of dielectric constant \(\epsilon\), have the relative Hamiltonian \(p^2/2\mu-1/(\epsilon r)\) in atomic units. Put \(r=(\epsilon/\mu)\rho\). The kinetic term scales as \(\mu^{-1}(\mu/\epsilon)^2=\mu/\epsilon^2\), and the potential as \(\epsilon^{-1}(\mu/\epsilon)=\mu/\epsilon^2\). Every bound level is therefore a pure number times \(\mu/\epsilon^2\), and every length is a pure number times \(a=\epsilon/\mu\).

The same holds for a numerical solution if its momentum grid is scaled with \(1/a\). With \(N\) nodes, the error of the lowest level is \(f(N)\,\mu/\epsilon^2\), where \(f\) depends on the quadrature alone. We derive \(f\) for two treatments of the Coulomb singularity, setting \(\mu=\epsilon=1\) until the worked example.

The model assumes isotropic parabolic bands, constant screening and no electron-hole exchange. Energies are measured from the band gap, so a bound level is negative.

## The radial equation

Write \(\psi(\mathbf r)=\int d^3k\,(2\pi)^{-3}e^{i\mathbf k\cdot\mathbf r}\phi(\mathbf k)\). The transform of \(1/r\) is the limit \(\kappa\to0\) of

\[
\int d^3r\,\frac{e^{-\kappa r}}{r}e^{-i\mathbf q\cdot\mathbf r}
=\frac{4\pi}{q}\int_0^\infty e^{-\kappa r}\sin(qr)\,dr=\frac{4\pi}{q^2+\kappa^2}.
\]

A product in real space is a convolution in momentum space, so

\[
\frac{k^2}{2}\phi(\mathbf k)-\int\frac{d^3q}{(2\pi)^3}\frac{4\pi}{|\mathbf k-\mathbf q|^2}\phi(\mathbf q)=E\phi(\mathbf k).
\]

For an s state \(\phi\) depends on \(q=|\mathbf q|\), and the angular integral is

\[
2\pi\int_{-1}^{1}\frac{dx}{k^2+q^2-2kqx}=\frac{2\pi}{kq}L(k,q),\qquad
L=\ln\left|\frac{k+q}{k-q}\right|.
\]

The factors combine to \(4\pi(2\pi)^{-3}q^2\cdot2\pi/(kq)=q/(\pi k)\). Multiplying the equation by \(k\) and defining \(u=k\phi\) gives a symmetric kernel:

\[
\frac{k^2}{2}u(k)-\frac1\pi\int_0^\infty L(k,q)\,u(q)\,dq=Eu(k). \tag{1}
\]

The singularity at \(q=k\) is logarithmic and integrable, but \(L\) has no finite value at the node where it is needed most.

## Exact solution in an angle variable

Let \(k=s\tan(\theta/2)\) with \(0<\theta<\pi\), and let \(\theta'\) belong to \(q\). Since \(\tan a\pm\tan b=\sin(a\pm b)/(\cos a\cos b)\), the cosines cancel in the ratio:

\[
L=\ln\left|\frac{\sin\frac{\theta+\theta'}2}{\sin\frac{\theta-\theta'}2}\right|.
\]

From \(|1-e^{ix}|=2|\sin(x/2)|\) and the series of \(\ln(1-e^{ix})\),

\[
\ln|2\sin(x/2)|=-\sum_{n\ge1}\frac{\cos nx}{n}. \tag{2}
\]

Subtracting two such series gives \(L=2\sum_n\sin(n\theta)\sin(n\theta')/n\), hence

\[
\int_0^\pi L\,\sin(n\theta')\,d\theta'=\frac{\pi}{n}\sin n\theta. \tag{3}
\]

Define \(J=dk/d\theta=s/[2\cos^2(\theta/2)]=(k^2+s^2)/(2s)\) and \(G=Ju\). For a bound level choose \(s=\sqrt{-2E}\). Then \((k^2/2-E)u=\tfrac12(k^2+s^2)u=sG\), and (1) becomes

\[
sG(\theta)=\frac1\pi\int_0^\pi L\,G(\theta')\,d\theta'.
\]

A state of finite kinetic energy has finite \(\int G^2d\theta=\int Ju^2dk\), so \(G\) can be expanded in the complete set of sines. By (3), each coefficient \(g_n\) obeys \(sg_n=g_n/n\). Thus \(s=1/n\) and \(E=-1/(2n^2)\). The lowest level has \(E=-1/2\) and \(s=1\), with

\[
G=\tfrac14\sin\theta,\qquad u=\frac{G}{J}=\frac{k}{(1+k^2)^2}, \tag{4}
\]

where \(\sin\theta=2k/(1+k^2)\) was used and the normalization is left free.

## Two discretizations

Take midpoint nodes \(\theta_i=(i-\frac12)h\), \(h=\pi/N\), with momentum weights \(w_i=hJ_i\). The simplest scheme drops the infinite term \(j=i\) from the sum for the integral. With \(v_i=\sqrt{w_i}\,u_i\), the matrix is symmetric: its off-diagonal elements are \(-\sqrt{w_iw_j}\,L_{ij}/\pi\), and its diagonal is \(k_i^2/2\).

The second scheme subtracts a function that cancels the singularity and restores its integral analytically:

\[
\int_0^\infty L\,u(q)\,dq=\int_0^\infty L\left[u(q)-\frac kq u(k)\right]dq+k\,u(k)\int_0^\infty\frac{L}{q}\,dq. \tag{5}
\]

For the last integral put \(y=q/k\). The substitution \(y\to1/y\) shows that \((0,1)\) and \((1,\infty)\) contribute equally. On \((0,1)\), the expansion \(\ln[(1+y)/(1-y)]=2\sum_m y^{2m+1}/(2m+1)\) gives

\[
\int_0^\infty\frac Lq\,dq=2\cdot2\sum_{m\ge0}\frac1{(2m+1)^2}=4\cdot\frac{\pi^2}{8}=\frac{\pi^2}{2}.
\]

The bracket in (5) vanishes linearly at \(q=k\), so its product with \(L\) tends to zero there. Leaving out \(j=i\) now discards nothing. Collecting the terms proportional to \(u_i\), we find the same off-diagonal elements as before and the new diagonal

\[
H_{ii}=\frac{k_i^2}{2}-\frac{k_i}{\pi}\left[\frac{\pi^2}{2}-\sum_{j\ne i}\frac{w_jL_{ij}}{k_j}\right]. \tag{6}
\]

The algorithm is as follows:

1. Choose \(s\) near the inverse exciton radius and form \(k_i\) and \(w_i\).
2. Fill the off-diagonal elements, then the diagonal from (6).
3. Find the lowest eigenvalue; recover \(u_i=v_i/\sqrt{w_i}\) and \(\phi_i=u_i/k_i\).

For general parameters, the kinetic term is divided by \(\mu\) and the Coulomb terms by \(\epsilon\). The two schemes cost nearly the same, since diagonalization dominates for large \(N\).

## Error of the punctured sum

Let \(F\) be a smooth, odd, \(2\pi\)-periodic function, \(I=\int_0^\pi LF\,d\theta'\), and \(Q\) the midpoint sum without \(j=i\). Because \(F\) is odd, the two logarithms in \(L\) combine into one integral over the full circle:

\[
I=-\int_{-\pi}^{\pi}\ln\left|2\sin\tfrac{\theta-\theta'}2\right|F(\theta')\,d\theta'.
\]

The nodes and their mirror images form a uniform grid of \(M=2N\) points. Let \(S\) be the sum on this grid without \(\theta'=\theta\). The half-range sum \(Q\) also lacks \(\theta'=-\theta\), whose contribution to \(S\) is \(-h\ln(2\sin\theta)F(-\theta)=h\ln(2\sin\theta)F(\theta)\). Therefore

\[
Q=S-h\ln(2\sin\theta)F(\theta).
\]

To find \(S\), take \(F=e^{im\theta'}\); then \(S=\sigma_me^{im\theta}\). For \(m=0\), the product \(\prod_{j=1}^{M-1}2\sin(\pi j/M)=M\), which follows from \((z^M-1)/(z-1)\) at \(z=1\), gives \(\sigma_0=-h\ln M\). The true integral is zero by (2).

For \(m\ge1\), \(\sigma_m-\sigma_0\) is the uniform-grid sum of \(-\ln|2\sin(x/2)|(\cos mx-1)\), which vanishes at \(x=0\). A uniform sum equals \(2\pi\) times the sum of the Fourier coefficients whose index is a multiple of \(M\). By (2), the coefficients of \(-\ln|2\sin(x/2)|\) are \(1/(2|n|)\) for \(n\neq0\). Index zero gives the true integral \(\pi/m\); the others give

\[
\pi\sum_{l\ge1}\left[\frac1{lM-m}+\frac1{lM+m}-\frac2{lM}\right]
\simeq\frac{2\pi\zeta(3)m^2}{M^3}=\frac{\zeta(3)h^3m^2}{4\pi^2}.
\]

Here \(\zeta(3)=\sum_l l^{-3}\approx1.202\). Since \(m^2\) represents \(-d^2/d\theta^2\),

\[
Q-I=-h\ln(4N\sin\theta)F(\theta)-\frac{\zeta(3)h^3}{4\pi^2}F''(\theta)+O(h^5). \tag{7}
\]

In the omission scheme \(F=G\), and the first term survives. In the subtracted scheme, \(k=J\sin\theta\) and \(dq/q=d\theta'/\sin\theta'\) give

\[
F(\theta')=G(\theta')-G(\theta)\frac{\sin\theta}{\sin\theta'}, \tag{8}
\]

which vanishes at \(\theta'=\theta\). The logarithmic first-order error is gone and the third-order term leads.

The function (8) has poles at \(0\) and \(\pi\), so (7) needs an extra argument. Choose a combination \(T\) of \(\sin\theta'\), \(\sin2\theta'\) and \(\sin3\theta'\) with the same value and first two derivatives as \(F\) at the node. Result (7) applies to \(T\). In \(L(F-T)\) the poles are cancelled by the zeros of \(L\), and the remaining singularity is of the form \(x^3\ln|x|\), with \(x=\theta'-\theta\). Its Fourier coefficients fall as \(n^{-4}\), so at fixed \(\theta\) it adds at most order \(h^4\).

Near the ends, where \(\theta\) is comparable with \(h\), this expansion is not uniform. There the quadrature error \(Q-I\) is \(h\,d_i\,G(\theta_i)\), with \(d_i\) dependent on the node number alone to leading order. In a sum symmetric about the node, only singular terms \(x^p\ln|x|\) with even \(p\) contribute, so at large \(i\) the series for \(d_i\) contains only even inverse powers of \(i-\frac12\). The inverse square is the term already counted, and the inverse fourth power comes next. The weight \(hG^2\) is of order \(h^3i^2\), so the excess sums to order \(h^4\sum i^{-2}\). This estimate implies a relative correction of order \(1/N\) to the leading energy error.

## From quadrature error to energy error

Inserted into the discrete equation, the exact \(u\) leaves a residual \(r=-(Q-I)/\pi\). The matrix is symmetric, so first-order perturbation theory gives

\[
\Delta E\simeq\frac{\int u\,r\,dk}{\int u^2dk}=\frac{\int_0^\pi G\,r\,d\theta}{\int_0^\pi(G^2/J)\,d\theta}. \tag{9}
\]

At the matched scale \(s=1\), \(1/J=1+\cos\theta\), and the denominator is \(\frac1{16}\int\sin^2\theta(1+\cos\theta)d\theta=\pi/32\).

**Diagonal omitted.** Now \(r=(h/\pi)\ln(4N\sin\theta)G\). Split the logarithm into \(\ln(2N)+\ln(2\sin\theta)\). Equation (2) with \(x=2\theta\), together with \(\sin^2\theta=(1-\cos2\theta)/2\), gives \(\int_0^\pi\sin^2\theta\ln(2\sin\theta)d\theta=\pi/4\). Hence

\[
\Delta E_{\rm om}\simeq\frac{32}{\pi}\cdot\frac{h}{16\pi}\left[\frac\pi2\ln(2N)+\frac\pi4\right]
=\frac{\ln(2N)+\frac12}{N}. \tag{10}
\]

**Singularity subtracted.** At the matched scale \(F=\frac14[\sin\theta'-\sin^2\theta/\sin\theta']\). Using \((1/\sin\theta)''=1/\sin\theta+2\cos^2\theta/\sin^3\theta\),

\[
F''(\theta)=\frac14\left[-2\sin\theta-\frac{2\cos^2\theta}{\sin\theta}\right]=-\frac1{2\sin\theta}.
\]

Thus \(\int GF''d\theta=-\pi/8\), which is \(-4\) times the denominator. With \(r=\zeta(3)h^3F''/(4\pi^3)\),

\[
\Delta E_{\rm sub}\simeq-\frac{\zeta(3)h^3}{\pi^3}=-\frac{\zeta(3)}{N^3}. \tag{11}
\]

Both errors are in units of \(\mu/\epsilon^2\). Omission underbinds; subtraction overbinds slightly at leading order.

## What the missing diagonal does

Omission leaves out an attractive self-term of each momentum cell. Relative to the correct operator, it adds, to leading order and away from the end nodes, \((h/\pi)\ln(4N\sin\theta)J\), with \(J=(1+k^2)/2\). Replace the slowly varying logarithm by its average over the state, \(\ell=\ln(2N)+\frac12\), and let \(\lambda=\ell/(2N)\). The addition is \(\lambda(1+k^2)\): a uniform upward shift \(\lambda\), plus a kinetic energy multiplied by \(1+2\lambda\), as for a lighter mass. The level becomes

\[
E\simeq\lambda-\frac1{2(1+2\lambda)}=-\frac12+2\lambda\,\frac{1+\lambda}{1+2\lambda}.
\]

The factor after \(2\lambda\) corrects (10) beyond first order. At \(N=320\), \(\lambda=6.96/640=0.0109\) and the factor is 0.989, equal to the computed ratio of error to law at this precision. At \(N=80\), it is 0.967, again in agreement.

## Other scales and levels

If \(s\) does not match the state, (8) gives \(F''=G''-G(1+2\cot^2\theta)\). Integration by parts, with \(G=0\) at both ends, yields

\[
\Delta E_{\rm sub}\simeq-\frac{\zeta(3)C}{4N^3},\qquad
C=\frac{\int_0^\pi[G'^2+G^2(1+2\cot^2\theta)]\,d\theta}{\int u^2dk}. \tag{12}
\]

Both terms in \(C\) are positive, so a fixed change of scale cannot cancel the leading error. At \(s=2\), quadrature of (12) predicts an \(N^{-3}\) coefficient of \(-4.250\), against \(-4.245\) extrapolated from the eigenvalues. The order survives, but the error is about 3.5 times that at \(s=1\).

For omission, the coefficient of \(\ln N/N\) is \(\int Ju^2dk/\int u^2dk=(1+s^2)/(2s)\), because \(\langle k^2\rangle=1\) in the 1s state. It is smallest at \(s=1\), so rescaling cannot remove that error either.

An excited ns level with its own matched scale \(s=1/n\) has \(G\propto\sin n\theta\). Using \(\int_0^\pi\sin^2(n\theta)/\sin^2\theta\,d\theta=n\pi\), the numerator of \(C\) is \((\pi/2)(n^2+4n-1)\) and the denominator is \(n\pi/2\). Hence \(C=(n^2+4n-1)/n\), and for 2s the error is about \(-1.65/N^3\). On the 1s grid, the computed 2s level at \(N=160\) is \(-0.1250014\) hartree for \(\mu=\epsilon=1\). Its error before rounding corresponds to about \(-5.8/N^3\), so one grid serves both levels, though less efficiently for 2s.

The error coefficients above are derived for a smooth mapped amplitude on the uniform angular grid. A different quadrature, dimension or interaction needs its own error analysis.

## An exciton with gallium-oxide-like parameters

Take electron and hole masses 0.28 and 5.0 in free-electron units and an electronic dielectric constant 3.6. These are rough values in the regime of β-Ga₂O₃. Then

\[
\mu=\frac1{1/0.28+1/5.0}=0.2652,\qquad
\frac{\mu}{\epsilon^2}=\frac{0.2652}{3.6^2}\ \text{hartree}=0.5567\ \text{eV}.
\]

The 1s energy is half this unit with a minus sign, \(-0.2784\) eV, and the radius \(\epsilon/\mu\) is 7.19 Å (0.719 nm). With \(s=\mu/\epsilon\) held fixed relative to the state, the errors in eV are:

| \(N\) | Omitted | Subtracted |
|---:|---:|---:|
| 10 | 0.166 | −0.00060 |
| 20 | 0.106 | −0.000079 |
| 80 | 0.0375 | −0.0000013 |
| 320 | 0.0120 | −0.000000020 |

At \(N=320\), omission still misses 4.3% of the binding energy. Subtraction with 10 nodes has an error about 20 times smaller in magnitude. Between 80 and 160 nodes, the observed orders are 0.81 and 2.99. The first is below one because of the logarithm in (10) and the mass correction above. Extrapolation of \(N^3\Delta E_{\rm sub}\), removing a \(1/N\) correction, gives \(-1.2019\), against \(-\zeta(3)=-1.2021\).

For an error below 0.001 eV, a direct search finds that 9 nodes suffice with subtraction. The first-order law (10) puts the requirement for omission near 5500 nodes. That number is an estimate from the law, not a diagonalization of that size.

## How far the model reaches

A small quadrature error does not make 0.28 eV a prediction for β-Ga₂O₃. The largest uncertainty sized here is ionic screening. Replacing 3.6 by 10.5, a trial input for a static constant of roughly 10, lowers the binding to 0.033 eV, a reduction of 88%. The first value is four times a rough optical-phonon energy of 0.07 eV, so the ions cannot simply be assumed to follow the pair, nor can they be ignored. A calculation with frequency-dependent screening is needed between these two constant-screening models.

The other changes are smaller, each made with the remaining inputs fixed. For nonparabolicity, the electron kinetic energy is replaced by \(\frac{E_g}{2}[\sqrt{1+2k^2/(m_eE_g)}-1]\), with electron mass \(m_e\) and a rough gap \(E_g=4.9\) eV. This curve lies below the parabola and raises the binding to 0.343 eV, by 23%. An infinite hole mass gives 0.294 eV. The real valence band is strongly anisotropic, and a light direction acts the other way: a trial hole mass of 0.4 along one axis, with 5.0 along the other two, lowers the binding to 0.236 eV, by 15%. A dielectric constant 5% lower in every direction gives 0.308 eV; this measures sensitivity to its value, not the effect of anisotropy. The probability of a separation below 3 Å is 5% for the parabolic state and about 14% with the nonparabolic dispersion, so atomic-scale structure and exchange may matter at high accuracy; their energies are not computed here. Holes in β-Ga₂O₃ can also self-trap by distorting the lattice; a rigid parabolic band omits this, and its effect is not sized here.

At 300 K the thermal energy is 0.0259 eV, 11 times below the binding with electronic screening but close to that with static screening. The bound fraction would also depend on carrier density; the model crystal is undoped.

A device field adds \(-Fr\) along one direction. In scaled units, the barrier of \(-1/r-Fr\) has its top at \(r=F^{-1/2}\), with energy \(-2\sqrt F\). It reaches the zero-field level \(-\frac12\) at \(F=1/16\), or

\[
\frac{0.5567\ \text{eV}}{16\,e\,(7.185\ \text{Å})}\approx0.48\ \text{MV/cm}.
\]

This value assumes electronic screening. This barrier field scales as \(\mu^2/\epsilon^3\), so with the static constant 10.5 it falls to about 0.02 MV/cm. It marks the onset of appreciable decay, not a sharp ionization threshold. Tunnelling gives the state a finite lifetime at any field, and with electronic screening the level at \(F=1/16\) is still a narrow resonance, about 0.4 meV wide with a lifetime near 1.6 ps. The width grows to about 8 meV at 0.8 MV/cm and 70 meV at 1.5 MV/cm, and it exceeds the binding energy near 4 MV/cm. High-field regions of gallium oxide power devices can reach several MV/cm, where a stationary zero-field exciton is the wrong starting point. The calculation belongs to weak-field regions, with screening treated as above. The main computed values are collected in the numerical output below.

## Computed values

```
Rough inputs, regime of beta-Ga2O3
electron mass: 0.28 free-electron masses
hole mass: 5.0 free-electron masses
reduced mass: 0.2652 free-electron masses
electronic dielectric constant: 3.6 (no unit)
static dielectric constant: 10.5 (no unit)
band gap: 4.9 eV; LO phonon energy: 0.07 eV
energy unit mu/eps^2: 0.55672 eV
exciton radius eps/mu: 7.185 angstrom
analytic 1s energy: -0.278362 eV
subtracted 1s energy, N=160: -0.278362 eV
1s energy error: N, omitted (eV), subtracted (eV)
  10 +1.6585e-01 -6.0485e-04
  20 +1.0579e-01 -7.9196e-05
  40 +6.4110e-02 -1.0163e-05
  80 +3.7506e-02 -1.2882e-06
 160 +2.1394e-02 -1.6219e-07
 320 +1.1981e-02 -2.0348e-08
observed order N=80 to 160, omitted: 0.810
observed order N=80 to 160, subtracted: 2.990
omitted error / first-order law, N=80: 0.9667
omitted error / first-order law, N=320: 0.9893
N^3 error coefficient, extrapolated: -1.20185 mu/eps^2
N^3 error coefficient, -zeta(3): -1.20206 mu/eps^2
doubled scale, coefficient observed: -4.2451 mu/eps^2
doubled scale, coefficient predicted: -4.2495 mu/eps^2
2s level, N=160, mu=eps=1: -0.1250014 hartree
largest 1s amplitude error, k<5: 1.51e-05 atomic units
target energy error: 0.001 eV
nodes needed, subtracted (direct search): 9
nodes needed, omitted (first-order law): 5454
Sizes of neglected effects
binding with static screening: 0.0327 eV
binding / LO phonon energy: 3.98
binding with two-band electron dispersion: 0.3434 eV
binding with infinite hole mass: 0.2940 eV
binding with dielectric constant 3.42: 0.3084 eV
probability of separation below 3.0 angstrom: 0.0526
thermal energy at 300 K: 0.02585 eV
binding / thermal energy: 10.77
field lowering barrier to 1s level: 0.484 MV/cm
```
